# On-axis flux from an ideal effusion orifice onto a substrate, part 2

A film is to grow from atoms that leave a heated cell through a small orifice, and the task is to find how many reach the substrate per unit area and time. The cell holds a dilute monatomic gas at pressure \(p\), temperature \(T\) and density \(n=p/kT\), where \(m\) is the mass of one atom and \(k\) is the Boltzmann constant. The orifice has area \(A\), with radius \(R\) if it is a disc, and the substrate is at distance \(L\), parallel to the lid. For an ideal cell, with a lid of negligible thickness, the earlier sections gave

\[
\Gamma=\frac{p}{\sqrt{2\pi mkT}},\qquad
J_0=\frac{\Gamma A}{\pi L^2},\qquad
J=\Gamma\frac{R^2}{R^2+L^2} .
\]

These are the impact rate per unit area, the far-field flux on the axis, and the flux on the axis of a disc at any distance. \(\Gamma(p)\) denotes the impact rate at pressure \(p\). The mean speed is \(\langle v\rangle=\sqrt{8kT/\pi m}\).

Assumption 3 of the ideal cell is that atoms do not collide in the orifice or on the way to the substrate. Section 8 showed that \(f\), the density of atoms in position and velocity space, then stays constant along a trajectory.

The example is a gallium cell for the growth of GaAs, with \(T=1200\) K, \(p=1.0\times10^{-3}\) Torr \(=0.1333\) Pa, \(R=4.0\) mm, \(L=100\) mm and \(J_0=1.943\times10^{18}\ \mathrm{m^{-2}\,s^{-1}}\). Section 10 considered a wafer of radius 25 mm centred on the axis. With an ideal cell, the flux at its edge is

\[
\frac{J(25\ \mathrm{mm})}{J_0}=\frac1{(1+0.25^2)^2}=0.886 .
\]

Section 11 tested the theory by following simulated atoms from the cell through the orifice to a patch on the substrate plane. Those counts are listed again in the numerical output at the end.

### 12. Which pressure belongs in the formula

The pressure \(p\) is that of the gas in the cell. It lies below the saturated vapour pressure \(p_{\rm eq}\) of the melt, because atoms are lost through the orifice.

Let the melt have area \(A_s\), and let a fraction \(\alpha\) of the atoms striking it condense. At saturation, evaporation balances condensation, so the melt emits \(\alpha\Gamma(p_{\rm eq})\) atoms per unit area and time. This emission is taken to depend on the melt temperature and not on the gas above it. At the actual pressure the melt takes back \(\alpha\Gamma(p)\). Suppose that the gas is well mixed, so that the melt and the orifice receive the same impact rate. In the steady state the net evaporation equals the loss:

\[
\alpha A_s\left[\Gamma(p_{\rm eq})-\Gamma(p)\right]=A\,\Gamma(p) .
\]

At a common temperature \(\Gamma\) is proportional to pressure. Thus \(\alpha A_s(p_{\rm eq}-p)=Ap\), and

\[
\frac{p}{p_{\rm eq}}=\frac{1}{1+A/(\alpha A_s)} .
\]

The same result follows from the fate of single atoms. Let \(A_w\) be the area of the walls, which re-emit all they receive, and let \(S=A_w+A_s+A\). At each hit an atom escapes with probability \(A/S\), and it stays in the gas with probability

\[
s=\frac{A_w+(1-\alpha)A_s}{S} .
\]

The total probability of escape is the sum over all hits,

\[
\frac AS\sum_{j=0}^{\infty}s^j=\frac{A}{S(1-s)}=\frac{A}{A+\alpha A_s} .
\]

The wall area cancels: in a well-mixed gas, walls delay an atom but do not change its chance of escape. Multiplying by the emission \(\alpha A_s\Gamma(p_{\rm eq})\) gives a loss rate \(A\,\Gamma(p_{\rm eq})/[1+A/(\alpha A_s)]\), in agreement with the balance.

In the example the melt has radius 15 mm. With \(\alpha=1\), \(A/A_s=(4/15)^2=0.071\), and the pressure of a well-mixed gas would be 6.6 per cent below saturation. This figure is neither an upper nor a lower bound for a real cell. In a deep cell, such as the one 60 mm deep considered below, the walls send some atoms back to the melt, so the density falls towards the lid and the total escape falls further below the saturated value. In a shallow cell the orifice looks mostly at the melt, and the depletion is much smaller. If the gas is well mixed and the stated \(10^{-3}\) Torr is its actual pressure, \(J_0\) needs no correction. If the same figure had been read from a vapour-pressure curve, the true flux from a well-mixed gas would be 6.6 per cent below the calculated one. A smaller \(\alpha\) makes the shortfall larger.

The flux on the axis behaves differently when atoms cross the cell without colliding. The example comes only part of the way to this limit. Let the melt lie 60 mm below the lid. With the mean free path of about 175 mm found in section 15, a fraction \(e^{-60/175}=0.71\) of the atoms would cross that distance freely. Consider the limit first. Trace the paths of atoms that reach the centre of the substrate back through the orifice. At a depth of 60 mm below the lid they have spread only to a radius of \(4\times160/100=6.4\) mm, so they all end on the melt. By the argument of section 8, \(f\) keeps the value it had there. For \(\alpha=1\) that is the saturated value, so in this limit the flux on the axis follows from \(p_{\rm eq}\) without a correction for depletion. The collisions that do occur in the example send some atoms to the substrate from the thinner gas, so a part of the depletion remains. The total escape is still reduced, because the missing atoms are those that would have come from the walls at larger angles. This already touches the wafer edge of section 10. Traced back through the middle of the orifice, a path from there reaches a radius of \(25\times60/100=15\) mm at the depth of the melt, which is just the rim of the melt. Some of the atoms for the wafer edge therefore come from the wall, and the edge receives somewhat less than an ideal cell at the pressure \(p_{\rm eq}\) would give. For \(\alpha<1\) the melt also reflects some of the thinner gas, and the flux on the axis falls below the saturated value.

For \(A\ll\alpha A_s\) the cell is close to saturation and the flux grows in proportion to \(A\). In the opposite limit of this model, \(p\) falls as \(1/A\) and a larger hole brings no more flux, because evaporation from the melt sets the rate. The assumption of a well-mixed gas is then doubtful, since an atom leaving the melt may go straight out.

### 13. Sensitivity to the cell temperature

Over a limited range the vapour pressure can be written \(p\propto e^{-h/kT}\), with a constant evaporation enthalpy \(h\) per atom. If \(\alpha\) and the geometry are fixed, the ratio \(p/p_{\rm eq}\) is fixed too, and

\[
\ln J_0=\text{constant}-\frac{h}{kT}-\frac12\ln T .
\]

Differentiation gives

\[
\frac{d\ln J_0}{dT}=\frac{h}{kT^2}-\frac{1}{2T}
=\frac1T\left(\frac{h}{kT}-\frac12\right) .
\]

With the rough value \(h=2.8\) eV for gallium, \(h/kT\) is about 27 at 1200 K, and the flux changes by 2.2 per cent per kelvin. The explicit factor \(T^{-1/2}\) supplies the small term \(-1/2\). An error of three kelvin in the cell temperature thus matters as much as the depletion found above.

### 14. A lid with thickness

Let the lid have thickness \(t\), so that the orifice becomes a short bore, and measure \(L\) from the outer face. A point on the axis sees two things through the outer opening. In the middle is the inner opening, at distance \(L+t\), through which atoms arrive straight from the gas. Around it is a ring of bore wall.

Assume that the wall is at temperature \(T\) and re-emits diffusely all the atoms it receives. It receives at most the rate \(\Gamma\), which it would get if gas of the cell stood at both ends. It receives less, because nothing enters from outside. The ring therefore sends between nothing and what an open gas would send in the same directions. Hence

\[
\Gamma\frac{R^2}{R^2+(L+t)^2}\le J\le\Gamma\frac{R^2}{R^2+L^2} .
\]

For \(t=1\) mm in the example, the loss relative to a thin lid is below

\[
1-\frac{4^2+100^2}{4^2+101^2}=1.97\ \text{per cent} .
\]

This is a bound and not the loss itself. It applies to the flux on the axis, where the inner opening is fully in view. The total rate of escape also falls, because some atoms that strike the bore return to the cell, and the bound says nothing about that amount.

### 15. Collisions

An atom collides with another when their centres come within a distance \(d\), which gives the cross-section \(\pi d^2\). The relative velocity of two atoms of the same Maxwell gas is again Gaussian, with twice the variance in each component, so its mean magnitude is \(\sqrt2\langle v\rangle\). The collision rate of one atom is \(n\pi d^2\sqrt2\langle v\rangle\), and the mean path between collisions is

\[
\lambda=\frac{\langle v\rangle}{\sqrt2\,\pi d^2n\langle v\rangle}
=\frac{1}{\sqrt2\,\pi d^2 n} .
\]

With \(n=8.05\times10^{18}\ \mathrm{m^{-3}}\) and a rough \(d=0.4\) nm, \(\lambda\) is about 175 mm, or some 22 orifice diameters. Assumption 3 is reasonable inside the opening.

Outside, the density falls quickly. At distance \(z\) on the axis the populated directions form a cone of half-angle \(\theta_m\) with \(\cos\theta_m=z/\sqrt{z^2+R^2}\). This cone is the fraction \((1-\cos\theta_m)/2\) of all directions, so the density there is \(n(1-\cos\theta_m)/2\). The number of atoms per unit area along the axis is

\[
\frac n2\int_0^\infty\left(1-\frac{z}{\sqrt{z^2+R^2}}\right)dz
=\frac n2\left[z-\sqrt{z^2+R^2}\right]_0^\infty=\frac{nR}{2} .
\]

The beam thus meets no more gas than a layer of thickness \(R/2\) at the density of the cell. With the relative speeds of the cell gas, the chance of a collision would be about \(R/2\lambda\), or 1.1 per cent. This is an estimate of size and not a correction to subtract. All atoms of the beam move outwards, so their relative speeds are smaller than those in the gas and the true chance is lower, by nearly a factor of two. Some collisions also scatter atoms towards the axis. If the pressure is raised until \(\lambda\) is comparable with \(R\), the collisionless derivation fails.

The growth chamber also contains arsenic. Take a rough \(10^{-5}\) Torr of As\(_4\) at 300 K, treated as a uniform gas along the whole path, and a collision distance of 0.5 nm. In a real chamber much of the arsenic arrives as a directed beam from its own cell, so this gives an order of size only. The arsenic molecules are colder and heavier than the gallium atoms, hence slower, and are treated here as being at rest. The factor \(\sqrt2\) is then absent, and the gallium path is about 4.0 m. The fraction scattered over 100 mm is \(1-e^{-0.1/3.96}\), or 2.5 per cent. It would grow in proportion to the arsenic pressure as long as it stays small. The net loss at the centre of the substrate is smaller than this fraction, because some atoms that started in other directions are scattered towards the centre. For scattering that is equally likely in all directions, these atoms make up about half of the loss.

### 16. From arriving atoms to a growth rate

The flux counts arrivals. To obtain a growth rate, assume that all gallium atoms stick and that arsenic is in excess, so that each gallium atom adds one formula unit of GaAs. The cubic cell, of edge \(a\), contains four gallium atoms, so each adds the volume \(a^3/4\). With the rough value \(a=0.565\) nm,

\[
\frac{J_0a^3}{4}=0.0876\ \mathrm{nm/s}=0.315\ \mathrm{\mu m/h} .
\]

On the (001) surface one layer holds \(2/a^2=6.27\times10^{18}\) gallium atoms per square metre, which gives 0.31 layers per second.

Some gallium may evaporate again. Pure liquid gallium at the substrate temperature provides a ceiling as long as the surface stays near equilibrium: if gallium on the surface were more volatile than the liquid, it could lower its free energy by forming droplets. A surface that is supersaturated because droplets have not yet nucleated is not covered by this argument. Taking the cell pressure of the example as the vapour pressure of the liquid, which neglects the 6.6 per cent depletion of section 12, and extrapolating with constant \(h\) to 850 K gives \(1.4\times10^{-8}\) Torr. The corresponding impact rate at 850 K is the greatest evaporation rate of the liquid, and it equals 1.1 per cent of \(J_0\). This figure is only as good as the rough enthalpy: it becomes 1.6 per cent for \(h=2.7\) eV and 0.7 per cent for \(h=2.9\) eV. Under these assumptions the loss from the film at 850 K stays below one to two per cent. The ceiling rises steeply with the substrate temperature and is already about 9 per cent at 900 K.

### 17. The ideal cell beside a real one

Growth of GaAs from atomic and molecular beams proceeds at very roughly 0.1 to 1 µm/h, so the calculated rate is in the usual range. The cell temperature and the distance are also of a realistic size. The narrow orifice is not typical: gallium cells for film growth are commonly open crucibles without a lid. This breaks the assumption that a small hole samples a nearly closed gas, and it moves the result by far more than a few per cent. If the lid of the example were removed at the same melt temperature, with the melt close to the mouth, the source area would grow by the factor \((15/4)^2\approx14\), and the flux on the axis by about as much. For the same growth rate such a cell would have to run cooler.

The bound of section 14 carries over to an open cylindrical crucible with \(\alpha=1\) and walls at the melt temperature that re-emit all they receive. The melt then takes the place of the inner opening, \(R\) becomes the crucible radius, \(p\) becomes \(p_{\rm eq}\), and \(t\) becomes the depth of the melt below the mouth. As the melt is used up, \(t\) grows and the lower bound falls, so the flux at a fixed temperature need not stay constant.

For the lidded cell of the example, the effects estimated here, with \(\alpha=1\), each change the flux at the centre by less than ten per cent. The finite orifice, the lid and the arsenic lower it. If the pressure is taken from a vapour-pressure curve, depletion lowers it too, unless the atoms cross the cell without colliding. The sign of the effect of collisions between gallium atoms in the beam was not determined. The estimates are not equally certain, and the one for the lid is only a bound, so they should not simply be added. Together with the rough vapour pressure and the sensitivity of 2.2 per cent per kelvin, they mean that the formula can guide the design of a cell. It gives the scaling with \(L\) far from the orifice, and the scaling with \(A\) at a given pressure in the cell. At a fixed melt temperature the flux from a well-mixed gas grows somewhat more slowly than \(A\), because a larger hole lowers the pressure. A growth rate good to a per cent needs a calibration by measurement. The computed values are collected in the numerical output below.

## Calculated quantities

```
INPUTS (rough typical values for a gallium cell)
cell temperature T = 1200 K
cell pressure p = 1.0e-03 Torr = 0.1333 Pa
gallium atomic mass m = 1.1578e-25 kg
orifice radius R = 4.0 mm
orifice area A = 50.27 mm^2
distance L = 100 mm
GaAs lattice constant = 0.565 nm
FLUX
thermal energy kT = 1.6568e-20 J
sqrt(2 pi m k T) = 1.0978e-22 kg m/s
gas density n = 8.047e+18 m^-3
mean speed = 603.7 m/s
impact rate Gamma = 1.2144e+21 m^-2 s^-1
total effusion rate Gamma*A = 6.104e+16 s^-1
geometric factor A/(pi L^2) = 1.600e-03
on-axis flux J0 = 1.9431e+18 m^-2 s^-1 = 1.9431e+14 cm^-2 s^-1
finite-disc flux = 1.9400e+18 m^-2 s^-1
flux by velocity quadrature = 1.9400e+18 m^-2 s^-1
GROWTH (all gallium sticks, arsenic in excess)
Ga sites per layer = 6.265e+18 m^-2
layers per second = 0.310 s^-1
growth rate = 0.0876 nm/s = 0.315 um/h
SIMULATION FROM GAS IN THE CELL
atoms through orifice: 85964, theory 86316
atoms on patch: 3206, theory 3320
EFFECTS LEFT OUT OF J0
finite orifice: J0 too high by 0.16 %
lid thickness = 1.0 mm
lid: on-axis loss below 1.97 %
melt radius = 15 mm
pressure below saturation (alpha = 1): 6.6 %
Ga collision diameter (rough) = 0.4 nm
mean free path in cell = 175 mm
mean free path / orifice diameter = 21.9
R / mean free path = 2.3 %
arsenic (rough): 1e-05 Torr at 300 K
Ga-As4 collision distance (rough) = 0.5 nm
Ga path length in arsenic = 3.96 m
beam scattered by arsenic = 2.5 %
evaporation enthalpy (rough) = 2.8 eV
flux change per kelvin of cell = 2.21 %/K
wafer radius = 25 mm
edge flux / centre flux = 0.886
substrate temperature = 850 K
liquid-Ga pressure there = 1.4e-08 Torr
ceiling on Ga loss / J0 = 1.1 %
```
